**Active amplitude mode-locking as an oscillator eigenproblem**

The program tests the pulse exp(−t²/2τ²) with τ = (D/M_s)^(1/4), where D = g/Ω² and M_s = Mω_M²/2. Here g is the saturated amplitude gain per round trip, Ω the angular half width of the gain line, M the modulation depth and ω_M the angular modulation frequency. It asserts that finite differences reproduce the losses (2n+1)√(DM_s), the Gaussian ground state and the weaker width exponent at fixed loss. It also diagonalizes a complete round trip in axial modes and asserts the pulse width, the time-bandwidth product, the exponent −1/4 at fixed gain and the response to a timing slip. A run from random noise with slowly saturating gain must end in the predicted Gaussian. For the example, the formula gives an intensity FWHM of 108.24 ps and the complete round trip gives 108.17 ps. The output also sizes Kerr phase, crystal dispersion, gain depletion, cavity-length error and line broadening for the same parameters.

## Verification by program

```python
# Result under test: the equation for active amplitude mode-locking,
#   T_R dA/dT = [g - l + D d^2/dt^2 - Ms t^2] A,  D = g/Omega^2, Ms = M wM^2/2,
# is an oscillator eigenproblem with losses (2n+1) sqrt(D Ms) and the
# surviving pulse exp(-t^2/(2 tau^2)), tau = (D/Ms)^(1/4).
# g, l: amplitude gain and loss per round trip; M: modulation depth;
# Omega: angular half width of the gain line; wM: angular modulation frequency.
# Times are in ps and angular frequencies in rad/ps unless a name or a
# comment gives another unit.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, toeplitz
from scipy.optimize import brentq
from scipy.special import ive


def threshold_gain(loss, curvature, omega_gain):
    b = np.sqrt(curvature) / omega_gain
    return ((b + np.sqrt(b * b + 4 * loss)) / 2) ** 2


def fwhm(x, y):
    half = y.max() / 2
    inside = np.where(y >= half)[0]
    i, j = inside[0], inside[-1]
    left = x[i - 1] + (half - y[i - 1]) * (x[i] - x[i - 1]) / (y[i] - y[i - 1])
    right = x[j] + (half - y[j]) * (x[j + 1] - x[j]) / (y[j + 1] - y[j])
    return right - left


def oscillator_modes(diffusion, curvature, half_range, points, count):
    """Finite-difference modes of -D u'' + Ms t^2 u = E u."""
    t = np.linspace(-half_range, half_range, points)
    h = t[1] - t[0]
    diagonal = 2 * diffusion / h**2 + curvature * t**2
    off = np.full(points - 1, -diffusion / h**2)
    E, u = eigh_tridiagonal(diagonal, off, select='i',
                            select_range=(0, count - 1))
    return t, E, u


# ---- example inputs (rough values, neodymium solid-state laser regime)
line_GHz, mod_MHz, M, loss = 120.0, 100.0, 0.2, 0.1
power_W, spot_mm, crystal_mm, wavelength_nm = 1.0, 0.2, 5.0, 1064.0
sigma_cm2, life_us, n2_cm2_W, gvd_fs2_mm = 3e-19, 200.0, 7e-16, 60.0

Omega = np.pi * line_GHz * 1e-3
wM = 2 * np.pi * mod_MHz * 1e-6
T_R = 2 * np.pi / wM
Ms = M * wM**2 / 2
g = threshold_gain(loss, Ms, Omega)
D = g / Omega**2
tau = (D / Ms) ** 0.25
shaping = np.sqrt(D * Ms)
width = 2 * np.sqrt(np.log(2)) * tau

# ---- oscillator spectrum and ground state by finite differences
t, E, u = oscillator_modes(D, Ms, 9 * tau, 2001, 5)
assert np.allclose(E / shaping, 2 * np.arange(5) + 1, rtol=2e-4)
gauss = np.exp(-t**2 / (2 * tau**2))
overlap = abs(u[:, 0] @ gauss) / np.linalg.norm(gauss)
assert abs(overlap - 1) < 1e-7
levels = E / shaping


# ---- full round trip in the basis of axial modes: complete Lorentzian
# gain and complete cosine modulator; only the linear gain delay is removed
def round_trip(depth, slip=0.0, half=150):
    n = np.arange(-half, half + 1)
    w = n * wM
    y = w / Omega
    line = np.exp(g / (1 + 1j * y) - g + 1j * g * y - 1j * w * slip)
    modulator = toeplitz(ive(np.arange(2 * half + 1), depth))
    values, vectors = np.linalg.eig(line[:, None] * modulator)
    order = np.argsort(-abs(values))
    a = vectors[:, order[0]]
    time = np.linspace(-400, 400, 1601)
    intensity = abs(np.exp(1j * np.outer(time, w)) @ a) ** 2
    centre = (time * intensity).sum() / intensity.sum()
    band = fwhm(w / (2 * np.pi), abs(a) ** 2)
    return -np.log(abs(values[order[:3]])), fwhm(time, intensity), centre, band


losses, width_map, centre0, band = round_trip(M)
assert abs(width_map / width - 1) < 5e-3
assert np.allclose(losses / shaping, [1, 3, 5], rtol=1e-2)
tbp = 2 * np.log(2) / np.pi
assert abs(width_map * band / tbp - 1) < 5e-3
width_more = round_trip(M, half=190)[1]
assert abs(width_more / width_map - 1) < 1e-4

# ---- scaling with modulation depth at fixed saturated gain
depths = np.array([0.05, 0.1, 0.2, 0.4, 0.8])
widths = np.array([width_map if d == M else round_trip(d)[1] for d in depths])
slope = np.polyfit(np.log(depths), np.log(widths), 1)[0]
assert abs(slope + 0.25) < 2e-3

# ---- timing slip: shift of the pulse, extra loss, unchanged width
slip = 2 * D / tau
plus, minus = round_trip(M, slip), round_trip(M, -slip)
shift = (plus[2] - minus[2]) / 2
extra = (plus[0][0] + minus[0][0]) / 2 - losses[0]
assert abs(shift / tau - 1) < 2e-2
assert abs(extra / shaping - 1) < 2e-2
assert abs((plus[1] + minus[1]) / 2 / width - 1) < 1e-2


# ---- exponent at fixed loss, on a case where gain follows M strongly
def width_at_fixed_loss(curvature, fixed_loss=0.1):
    def net(gain):
        return gain - fixed_loss - oscillator_modes(
            gain, curvature, 12, 2401, 1)[1][0]
    gain = brentq(net, 0.1, 1.0, xtol=1e-12)
    x, _, v = oscillator_modes(gain, curvature, 12, 2401, 1)
    return np.sqrt(2 * (x**2 * v[:, 0] ** 2).sum())


strong = 0.05
exponent_num = np.log(width_at_fixed_loss(strong * 1.02)
                      / width_at_fixed_loss(strong / 1.02)) / (2 * np.log(1.02))
exponent_strong = -0.25 * (1 - np.sqrt(strong) / np.sqrt(strong + 0.4))
assert abs(exponent_num - exponent_strong) < 1e-3
b = np.sqrt(Ms) / Omega
exponent = -0.25 * (1 - b / np.sqrt(b * b + 4 * loss))

# ---- start from noise with slow gain saturation (dimensionless case)
rng = np.random.default_rng(1)
N, Om, curv, g_small, life = 128, 10.0, 0.1, 0.3, 50.0
x = (np.arange(N) - N // 2) * 6.0 / N
k = 2 * np.pi * np.fft.fftfreq(N, 6.0 / N)
A = 0.01 * (rng.normal(size=N) + 1j * rng.normal(size=N))
gain = g_small
half_mod = np.exp(-curv * x**2 / 2)
for _ in range(4000):
    A = half_mod * np.fft.ifft(np.exp(gain - loss - gain * k**2 / Om**2)
                               * np.fft.fft(half_mod * A))
    energy = (abs(A) ** 2).sum() * 6.0 / N
    gain += (g_small - gain - gain * energy) / life
gain_pred = threshold_gain(loss, curv, Om)
tau_pred = (gain_pred / Om**2 / curv) ** 0.25
tau_noise = np.sqrt(2 * (x**2 * abs(A) ** 2).sum() / (abs(A) ** 2).sum())
target = np.exp(-x**2 / (2 * tau_pred**2))
purity = abs(target @ A) / np.linalg.norm(target) / np.linalg.norm(A)
assert abs(gain / gain_pred - 1) < 2e-3
assert abs(tau_noise / tau_pred - 1) < 2e-3
assert abs(purity - 1) < 1e-5

# ---- neglected effects for the example, new quantities in SI units except
# dispersion (ps^2), um_per_ps, Omega_hot (rad/ps) and width_hot (ps);
# kerr is the beam-averaged phase at the pulse
# peak for two crystal crossings that do not overlap in time (a crystal against
# an end mirror would add cross-phase modulation)
area = np.pi * (spot_mm * 1e-3) ** 2
pulse_J = power_W * T_R * 1e-12
peak_W = pulse_J / (np.sqrt(np.pi) * tau * 1e-12)
lam = wavelength_nm * 1e-9
path = 2 * crystal_mm * 1e-3
kerr = 2 * np.pi / lam * n2_cm2_W * 1e-4 * peak_W / area * path
kappa = kerr / shaping
sat_fluence = const.h * const.c / lam / (sigma_cm2 * 1e-4)
depletion = 2 * g * pulse_J / area / sat_fluence
saturation = 2 * power_W / area / (sat_fluence / (life_us * 1e-6))
dispersion = 0.5 * gvd_fs2_mm * 2 * crystal_mm * 1e-6
um_per_ps = const.c * 1e-6


def kerr_width(strength, step=0.005):
    """RMS-based width in units of tau with Kerr phase, fixed pulse energy."""
    n = 256
    s = (np.arange(n) - n // 2) * 16.0 / n
    q = 2 * np.pi * np.fft.fftfreq(n, 16.0 / n)
    v = np.exp(-s**2 / 2).astype(complex)
    spread = np.exp(-step * q**2)
    for _ in range(int(round(8 / step))):
        v = v * np.exp(step / 2 * (-s**2 + 1j * strength * abs(v) ** 2))
        v = np.fft.ifft(spread * np.fft.fft(v))
        v = v * np.exp(step / 2 * (-s**2 + 1j * strength * abs(v) ** 2))
        v *= np.sqrt(np.sqrt(np.pi) / ((abs(v) ** 2).sum() * 16.0 / n))
    return np.sqrt(2 * (s**2 * abs(v) ** 2).sum() / (abs(v) ** 2).sum())


base = kerr_width(0.0)
kerr_one = kerr_width(1.0)
assert abs(base - 1) < 1e-4
assert abs(kerr_width(1.0, 0.0025) - kerr_one) < 2e-3
kerr_example = kerr_width(kappa)

Omega_hot = 1.1 * Omega
g_hot = threshold_gain(loss, Ms, Omega_hot)
width_hot = 2 * np.sqrt(np.log(2)) * (g_hot / Omega_hot**2 / Ms) ** 0.25

print(f"input gain line FWHM = {line_GHz:.0f} GHz")
print(f"input modulation frequency = {mod_MHz:.0f} MHz")
print(f"input depth M = {M}, amplitude loss l = {loss}")
print(f"input power = {power_W} W, spot radius = {spot_mm} mm")
print(f"input crystal = {crystal_mm} mm, wavelength = {wavelength_nm:.0f} nm")
print(f"input cross-section = {sigma_cm2:.1e} cm2, lifetime = {life_us:.0f} us")
print(f"input n2 = {n2_cm2_W:.1e} cm2/W, GVD = {gvd_fs2_mm:.0f} fs2/mm")
print(f"Omega = {Omega:.4f} rad/ps, wM = {wM:.4e} rad/ps")
print(f"round-trip time = {T_R/1000:.3f} ns")
print(f"saturated gain g = {g:.6f}")
print(f"D = {D:.4f} ps2, Ms = {Ms:.4e} ps^-2")
print(f"shaping loss sqrt(D Ms) = {shaping:.4e} per round trip")
print(f"tau = {tau:.2f} ps, intensity FWHM = {width:.2f} ps")
print("finite-difference levels E_n/sqrt(D Ms) =", np.round(levels, 4))
print(f"full round trip: FWHM = {width_map:.2f} ps")
print(f"full round trip: deviation = {100*(width_map/width-1):.3f} %")
print("full round trip: losses/sqrt(D Ms) =", np.round(losses / shaping, 4))
print(f"FWHM shift, 301 to 381 modes = {width_more-width_map:.1e} ps")
print(f"spectral FWHM = {band*1000:.3f} GHz")
print(f"time-bandwidth: round trip {width_map*band:.4f}, formula {tbp:.4f}")
for d, wd in zip(depths, widths):
    print(f"M = {d:.2f}: FWHM round trip {wd:.2f} ps, "
          f"formula {width*(M/d)**0.25:.2f} ps")
print(f"fitted exponent at fixed gain = {slope:.4f}")
print(f"exponent at fixed loss, example = {exponent:.5f}")
print(f"strong case: exponent {exponent_num:.4f}, formula {exponent_strong:.4f}")
print(f"settling 1/(2 sqrt(D Ms)) = {1/(2*shaping):.0f} round trips")
print(f"settling time = {T_R*1e-6/(2*shaping):.1f} us")
print(f"noise start: gain {gain:.5f}, formula {gain_pred:.5f}")
print(f"noise start: tau {tau_noise:.5f}, formula {tau_pred:.5f} (no unit)")
print(f"(wM tau)^2 = {(wM*tau)**2:.2e}, 1/(Omega tau)^2 = {1/(Omega*tau)**2:.2e}")
print(f"gain delay g/Omega = {g/Omega*1000:.1f} fs per round trip")
print(f"same delay as cavity length = {um_per_ps*g/Omega/2:.1f} um")
print(f"slip 2D/tau = {slip*1000:.2f} fs per round trip")
print(f"same slip as cavity length = {um_per_ps*slip/2:.2f} um")
print(f"slip test: shift/tau = {shift/tau:.4f}, "
      f"extra loss/sqrt(D Ms) = {extra/shaping:.4f}")
print(f"pulse energy = {pulse_J*1e9:.2f} nJ, peak power = {peak_W:.1f} W")
print(f"Kerr phase = {kerr:.2e} rad, over shaping loss = {kappa:.4f}")
print(f"Kerr change of rms width = {100*(kerr_example/base-1):.4f} %")
print(f"power for Kerr phase = shaping loss: {power_W/kappa:.1f} W")
print(f"rms width change at that power = {100*(kerr_one/base-1):.2f} %")
print(f"gain drop per round trip / shaping loss = {depletion/shaping:.4f}")
print(f"round trip / gain lifetime = {T_R*1e-6/life_us:.1e}")
print(f"small-signal gain needed = {g*(1+saturation):.3f}")
print(f"crystal dispersion / D = {dispersion/D:.1e}")
print(f"FWHM with 10 % broader line = {width_hot:.2f} ps")
print("finished without a failed check")
```

Output:

```
input gain line FWHM = 120 GHz
input modulation frequency = 100 MHz
input depth M = 0.2, amplitude loss l = 0.1
input power = 1.0 W, spot radius = 0.2 mm
input crystal = 5.0 mm, wavelength = 1064 nm
input cross-section = 3.0e-19 cm2, lifetime = 200 us
input n2 = 7.0e-16 cm2/W, GVD = 60 fs2/mm
Omega = 0.3770 rad/ps, wM = 6.2832e-04 rad/ps
round-trip time = 10.000 ns
saturated gain g = 0.100167
D = 0.7048 ps2, Ms = 3.9478e-08 ps^-2
shaping loss sqrt(D Ms) = 1.6681e-04 per round trip
tau = 65.00 ps, intensity FWHM = 108.24 ps
finite-difference levels E_n/sqrt(D Ms) = [1.     3.     4.9999 6.9999 8.9998]
full round trip: FWHM = 108.17 ps
full round trip: deviation = -0.058 %
full round trip: losses/sqrt(D Ms) = [0.9998 3.0006 5.0023]
FWHM shift, 301 to 381 modes = 3.8e-09 ps
spectral FWHM = 4.078 GHz
time-bandwidth: round trip 0.4411, formula 0.4413
M = 0.05: FWHM round trip 153.04 ps, formula 153.07 ps
M = 0.10: FWHM round trip 128.67 ps, formula 128.71 ps
M = 0.20: FWHM round trip 108.17 ps, formula 108.24 ps
M = 0.40: FWHM round trip 90.94 ps, formula 91.01 ps
M = 0.80: FWHM round trip 76.44 ps, formula 76.53 ps
fitted exponent at fixed gain = -0.2504
exponent at fixed loss, example = -0.24979
strong case: exponent -0.1667, formula -0.1667
settling 1/(2 sqrt(D Ms)) = 2998 round trips
settling time = 30.0 us
noise start: gain 0.11051, formula 0.11051
noise start: tau 0.32422, formula 0.32423 (no unit)
(wM tau)^2 = 1.67e-03, 1/(Omega tau)^2 = 1.67e-03
gain delay g/Omega = 265.7 fs per round trip
same delay as cavity length = 39.8 um
slip 2D/tau = 21.69 fs per round trip
same slip as cavity length = 3.25 um
slip test: shift/tau = 1.0015, extra loss/sqrt(D Ms) = 1.0015
pulse energy = 10.00 nJ, peak power = 86.8 W
Kerr phase = 2.86e-06 rad, over shaping loss = 0.0171
Kerr change of rms width = -0.0001 %
power for Kerr phase = shaping loss: 58.4 W
rms width change at that power = -0.32 %
gain drop per round trip / shaping loss = 0.0154
round trip / gain lifetime = 5.0e-05
small-signal gain needed = 0.151
crystal dispersion / D = 4.3e-04
FWHM with 10 % broader line = 103.19 ps
finished without a failed check
```
